# Why uncorrected Joule heating inflates the fitted Black current exponent: a numerical check

```python
"""Joule heating and the fitted current exponent of Black's law.

Result under test: if median life is t = C j^(-n) exp(E/(k T)) and the metal
is at T = T0 + dT with dT = a j^2, then the exponent read at fixed stage
temperature T0 is  -d ln t / d ln j = n + 2 E dT / (k T^2).
j: current density (MA/cm2); n: true exponent; E: activation energy (eV);
k: Boltzmann constant (eV/K); T0: stage temperature (K); dT: self-heating (K);
a: heating coefficient (K per (MA/cm2)^2); C: constant.
Slopes are taken numerically from the life itself, heat flow is solved on a
grid, and both are compared with the derived formulas.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

K_B = constants.k / constants.e
N_TRUE, E_ACT, T_STAGE, HEAT = 2.0, 0.8, 500.0, 2.0
J_REF, LIFE_REF = 2.0, 1000.0       # unheated life at J_REF and T_STAGE, in h
CURRENTS = np.array([2.0, 2.5, 3.0, 3.5, 4.0])
J_USE, T_USE = 0.5, 380.0

# Rough material and layout values, used only to size neglected effects
TCR = 0.002                         # 1/K, referred to the stage temperature
KAPPA_METAL, RHO_METAL = 230.0, 5e-8     # W/(m K), ohm m
LINE_LENGTH, LINE_AREA = 300e-6, 1e-12   # m, m2
THRESHOLD_PRODUCT = 3000.0          # A/cm, threshold current density x length
SEEBECK, KAPPA_SI, PAD_RADIUS = 2e-4, 80.0, 10e-6   # V/K, W/(m K), m
J_SI = 1e10                         # A/m2 in one MA/cm2


def site_temperature(j, stage=T_STAGE, tcr=0.0, linear=0.0, site=1.0):
    joule = HEAT * j**2
    return stage + site * joule / (1 - tcr * joule) + linear * j


def log_life(j, power=0.0, threshold=0.0, **thermal):
    temp = site_temperature(j, **thermal)
    return (np.log(LIFE_REF) - N_TRUE * np.log((j - threshold) / J_REF)
            + E_ACT / K_B * (1 / temp - 1 / T_STAGE)
            + power * np.log(temp / T_STAGE))


def exponent(j, step=1e-4, **options):
    """Apparent exponent from a central difference of the log life."""
    up, down = j * np.exp(step), j * np.exp(-step)
    return -(log_life(up, **options) - log_life(down, **options)) / (2 * step)


def excess_formula(rise, stage=T_STAGE):
    return 2 * E_ACT * rise / (K_B * (stage + rise)**2)


# Local excess, over a wide range of current and two stage temperatures
for stage in (T_USE, T_STAGE):
    for j in (0.5, 2.0, 4.0, 10.0):
        numeric = exponent(j, stage=stage) - N_TRUE
        assert abs(numeric - excess_formula(HEAT * j**2, stage)) < 1e-6

# Curvature of the log-log plot, and the formal maximum of the excess
for j in CURRENTS:
    rise, h = HEAT * j**2, 1e-3
    curve = (exponent(j * np.exp(h)) - exponent(j * np.exp(-h))) / (2 * h)
    target = 4 * E_ACT * rise * (T_STAGE - rise) / (K_B * (T_STAGE + rise)**3)
    assert curve > 0 and abs(curve - target) < 1e-4
peak = minimize_scalar(lambda x: -exponent(np.exp(x)), bounds=(0.0, 5.0),
                       method="bounded", options={"xatol": 1e-7})
peak_rise, peak_excess = HEAT * np.exp(2 * peak.x), -peak.fun - N_TRUE
assert abs(peak_rise / T_STAGE - 1) < 1e-3
assert abs(peak_excess - E_ACT / (2 * K_B * T_STAGE)) < 1e-5

# Least-squares slope as a positive weighted mean of the local excess
x = np.log(CURRENTS)
slope, intercept = np.polyfit(x, log_life(CURRENTS), 1)
n_fit = -slope
centred = x - x.mean()
weights = np.array([centred[i + 1:].sum() for i in range(len(x) - 1)])
weights /= (centred**2).sum()
pieces = [quad(lambda u: excess_formula(HEAT * np.exp(2 * u)), lo, hi)[0]
          for lo, hi in zip(x[:-1], x[1:])]
assert np.all(weights > 0) and abs(weights @ np.diff(x) - 1) < 1e-12
assert abs(n_fit - N_TRUE - weights @ np.array(pieces)) < 1e-9

# Activation energy read against stage temperature at fixed current
j_top, j_low = CURRENTS[-1], CURRENTS[0]
beta, db = 1 / (K_B * T_STAGE), 1e-3
e_app = (log_life(j_top, stage=1 / (K_B * (beta + db)))
         - log_life(j_top, stage=1 / (K_B * (beta - db)))) / (2 * db)
t_top = site_temperature(j_top)
assert abs(e_app - E_ACT * (T_STAGE / t_top)**2) < 1e-6

# Scattered lifetimes fitted with site temperature and with stage temperature
rng = np.random.default_rng(7)
STAGES, COPIES, SCATTER = np.array([460.0, 500.0, 540.0]), 20, 0.4
grid_t, grid_j = np.meshgrid(STAGES, CURRENTS)
stage_all = np.repeat(grid_t.ravel(), COPIES)
j_all = np.repeat(grid_j.ravel(), COPIES)
data = log_life(j_all, stage=stage_all) + SCATTER * rng.normal(size=j_all.size)


def regress(temp):
    design = np.column_stack([np.ones_like(j_all), -np.log(j_all),
                              1 / (K_B * temp)])
    coef = np.linalg.lstsq(design, data, rcond=None)[0]
    variance = ((data - design @ coef)**2).sum() / (len(data) - 3)
    error = np.sqrt(np.diag(variance * np.linalg.inv(design.T @ design)))
    return coef[1:], error[1:]


good, good_err = regress(site_temperature(j_all, stage=stage_all))
bad, bad_err = regress(stage_all)
assert np.all(np.abs(good - [N_TRUE, E_ACT]) < 4 * good_err)
assert bad[0] - N_TRUE > 4 * bad_err[0]

# Heat flow along the line between two cool pads, solved on a grid
healing = np.sqrt(KAPPA_METAL * HEAT / J_SI**2 / RHO_METAL)


def line_profile(j, tcr):
    points = 3001
    pos = np.linspace(0, LINE_LENGTH, points)
    dx = pos[1] - pos[0]
    # Loss per volume and kelvin that yields the stated heating coefficient
    loss = RHO_METAL * J_SI**2 / HEAT
    power = RHO_METAL * (j * J_SI)**2
    bands = np.zeros((3, points - 2))
    bands[0, 1:] = bands[2, :-1] = -KAPPA_METAL / dx**2
    bands[1] = 2 * KAPPA_METAL / dx**2 + loss - power * tcr
    inner = solve_banded((1, 1), bands, np.full(points - 2, power))
    return pos, np.concatenate([[0.0], inner, [0.0]])


pos, profile = line_profile(j_top, 0.0)
SITE = 1 - np.exp(-1)
site_rise = np.interp(healing, pos, profile)
assert abs(site_rise / (HEAT * j_top**2) - SITE) < 1e-4


def middle_rise(j):
    return line_profile(j, TCR)[1][1500]


h = 1e-3
rise_tcr = middle_rise(j_top)
hot = T_STAGE + middle_rise(j_top * np.exp(h))
cool = T_STAGE + middle_rise(j_top * np.exp(-h))
excess_tcr = -E_ACT / K_B * (1 / hot - 1 / cool) / (2 * h)
assert abs(excess_tcr - excess_formula(rise_tcr) * (1 + TCR * rise_tcr)) < 1e-4
assert abs(exponent(j_top, tcr=TCR) - N_TRUE - excess_tcr) < 1e-4

# Other neglected effects: numerical changes checked against their formulas
j_crit = THRESHOLD_PRODUCT / (LINE_LENGTH * 100) / 1e6
peltier = (J_SI * LINE_AREA * SEEBECK * T_STAGE
           / (4 * KAPPA_SI * PAD_RADIUS))       # K per MA/cm2
effects = {
    "resistivity rise": dict(tcr=TCR),
    "T^2 prefactor": dict(power=2.0),
    "threshold current": dict(threshold=j_crit),
    "Peltier heating": dict(linear=peltier),
    "Peltier cooling": dict(linear=-peltier),
    "site one healing length from pad": dict(site=SITE),
}
change = {name: [exponent(j, **opt) - exponent(j) for j in (j_low, j_top)]
          for name, opt in effects.items()}
for i, j in enumerate((j_low, j_top)):
    rise = HEAT * j**2
    assert abs(change["T^2 prefactor"][i] + 4 * rise / (T_STAGE + rise)) < 1e-6
    assert abs(change["threshold current"][i]
               - N_TRUE * j_crit / (j - j_crit)) < 1e-6
    for sign, name in ((1, "Peltier heating"), (-1, "Peltier cooling")):
        temp = site_temperature(j, linear=sign * peltier)
        total = E_ACT * (2 * rise + sign * peltier * j) / (K_B * temp**2)
        assert abs(change[name][i] + excess_formula(rise) - total) < 1e-6
    assert abs(change["site one healing length from pad"][i]
               + excess_formula(rise) - excess_formula(SITE * rise)) < 1e-6
diff_ratio = np.exp(E_ACT / K_B * (1 / T_STAGE - 1 / t_top))

# Extrapolation of the uncorrected fit to low current
line_use = intercept + slope * np.log(J_USE)
life_fit, life_true = np.exp(line_use), np.exp(log_life(J_USE))
shift = E_ACT / K_B * (1 / T_USE - 1 / T_STAGE)
over_stage = life_fit / life_true
over_use = np.exp(line_use + shift - log_life(J_USE, stage=T_USE))
assert over_stage > 1 and over_use > 1
small_rise = brentq(lambda r: excess_formula(r) - 0.1, 0.0, 50.0)
assert abs(exponent(np.sqrt(small_rise / HEAT)) - N_TRUE - 0.1) < 1e-6

print(f"Boltzmann constant: {K_B:.6e} eV/K")
print(f"true exponent n: {N_TRUE:.1f}; activation energy: {E_ACT:.2f} eV")
print(f"stage temperature: {T_STAGE:.0f} K")
print(f"heating coefficient a: {HEAT:.1f} K/(MA/cm2)^2")
print(f"unheated life at {J_REF:.1f} MA/cm2: {LIFE_REF:.0f} h")
print("j (MA/cm2) | dT (K) | T (K) | unheated life (h) | life (h) | exponent")
for j in CURRENTS:
    cold = LIFE_REF * (j / J_REF)**-N_TRUE
    print(f"{j:.1f} | {HEAT*j*j:.1f} | {site_temperature(j):.1f} | {cold:.1f}"
          f" | {np.exp(log_life(j)):.1f} | {exponent(j):.3f}")
print(f"local excess at {j_top:.1f} MA/cm2: {exponent(j_top)-N_TRUE:.3f}")
print(f"least-squares exponent, uncorrected: {n_fit:.3f}")
print(f"excess of the least-squares exponent: {n_fit-N_TRUE:.3f}")
print(f"temperature rise giving excess 0.1: {small_rise:.2f} K")
print(f"formal maximum excess: {peak_excess:.2f} at dT = {peak_rise:.0f} K")
print(f"apparent activation energy at {j_top:.1f} MA/cm2: {e_app:.3f} eV")
print(f"simulated devices: {len(data)}; scatter of ln life: {SCATTER:.1f}")
print("simulated stage temperatures (K):", *[f"{s:.0f}" for s in STAGES])
for label, fit, err in (("site", good, good_err), ("stage", bad, bad_err)):
    print(f"fit with {label} temperature: n = {fit[0]:.2f} +/- {err[0]:.2f},"
          f" E = {fit[1]:.3f} +/- {err[1]:.3f} eV")
print(f"use current: {J_USE:.1f} MA/cm2; use temperature: {T_USE:.0f} K")
print(f"extrapolated life at use current, stage temp.: {life_fit:.3e} h")
print(f"model life at use current, stage temp.: {life_true:.3e} h")
print(f"life overestimate at stage temperature: factor {over_stage:.2f}")
print(f"life overestimate at use temperature: factor {over_use:.2f}")
print(f"local excess at use: {exponent(J_USE, stage=T_USE)-N_TRUE:.3f}")
print(f"rough resistivity coefficient: {TCR:.4f} 1/K")
print(f"rough metal conductivity: {KAPPA_METAL:.0f} W/(m K)")
print(f"rough metal resistivity: {RHO_METAL*1e8:.1f} uohm cm")
print(f"line length: {LINE_LENGTH*1e6:.0f} um; area: {LINE_AREA*1e12:.1f} um2")
print(f"rough threshold product: {THRESHOLD_PRODUCT:.0f} A/cm")
print(f"threshold current density: {j_crit:.2f} MA/cm2")
print(f"rough Seebeck coefficient of silicon: {SEEBECK*1e3:.1f} mV/K")
print(f"rough silicon conductivity: {KAPPA_SI:.0f} W/(m K)")
print(f"contact pad radius: {PAD_RADIUS*1e6:.0f} um")
print(f"Peltier rise at {j_top:.1f} MA/cm2: {peltier*j_top:.2f} K")
print(f"thermal healing length: {healing*1e6:.2f} um")
print(f"rise one healing length from pad: {site_rise:.1f} K")
print(f"mid-line rise with resistivity feedback: {rise_tcr:.1f} K")
print(f"diffusivity ratio, mid-line to pad: {diff_ratio:.2f}")
print(f"change of exponent at {j_low:.1f} and {j_top:.1f} MA/cm2:")
for name, (low, high) in change.items():
    print(f"  {name}: {low:+.3f}, {high:+.3f}")
print("done: every assertion held")
```

Output:

```
Boltzmann constant: 8.617333e-05 eV/K
true exponent n: 2.0; activation energy: 0.80 eV
stage temperature: 500 K
heating coefficient a: 2.0 K/(MA/cm2)^2
unheated life at 2.0 MA/cm2: 1000 h
j (MA/cm2) | dT (K) | T (K) | unheated life (h) | life (h) | exponent
2.0 | 8.0 | 508.0 | 1000.0 | 746.5 | 2.576
2.5 | 12.5 | 512.5 | 640.0 | 406.9 | 2.884
3.0 | 18.0 | 518.0 | 444.4 | 233.1 | 3.246
3.5 | 24.5 | 524.5 | 326.5 | 137.2 | 3.654
4.0 | 32.0 | 532.0 | 250.0 | 81.8 | 4.099
local excess at 4.0 MA/cm2: 2.099
least-squares exponent, uncorrected: 3.175
excess of the least-squares exponent: 1.175
temperature rise giving excess 0.1: 1.35 K
formal maximum excess: 9.28 at dT = 500 K
apparent activation energy at 4.0 MA/cm2: 0.707 eV
simulated devices: 300; scatter of ln life: 0.4
simulated stage temperatures (K): 460 500 540
fit with site temperature: n = 1.95 +/- 0.09, E = 0.788 +/- 0.015 eV
fit with stage temperature: n = 3.12 +/- 0.09, E = 0.732 +/- 0.014 eV
use current: 0.5 MA/cm2; use temperature: 380 K
extrapolated life at use current, stage temp.: 6.462e+04 h
model life at use current, stage temp.: 1.571e+04 h
life overestimate at stage temperature: factor 4.11
life overestimate at use temperature: factor 4.17
local excess at use: 0.064
rough resistivity coefficient: 0.0020 1/K
rough metal conductivity: 230 W/(m K)
rough metal resistivity: 5.0 uohm cm
line length: 300 um; area: 1.0 um2
rough threshold product: 3000 A/cm
threshold current density: 0.10 MA/cm2
rough Seebeck coefficient of silicon: 0.2 mV/K
rough silicon conductivity: 80 W/(m K)
contact pad radius: 10 um
Peltier rise at 4.0 MA/cm2: 1.25 K
thermal healing length: 9.59 um
rise one healing length from pad: 20.2 K
mid-line rise with resistivity feedback: 34.2 K
diffusivity ratio, mid-line to pad: 3.06
change of exponent at 2.0 and 4.0 MA/cm2:
  resistivity rise: +0.019, +0.277
  T^2 prefactor: -0.063, -0.241
  threshold current: +0.105, +0.051
  Peltier heating: +0.021, +0.031
  Peltier cooling: -0.021, -0.031
  site one healing length from pad: -0.207, -0.712
done: every assertion held
```
